**Fermi velocity of a metal with a small fraction of bare exchange**

For a Fock fraction `a` with the bare Coulomb kernel, the program tests that the Fermi velocity grows as (a/π) ln(1/δ), where δ is the distance from the Fermi surface. The model is a paramagnetic electron gas with r_s = 4, in Hartree atomic units; `h` is the mesh spacing, `T` the smearing energy and `omega` the screening parameter. The program asserts that the closed forms for the exchange energy and its slope agree with direct quadrature, and that spheroidal Fermi surfaces of three shapes share the coefficient 1/π. It also compares explicit mesh sums, smeared occupations and a self-consistent thermal calculation with their derived logarithmic laws. The output shows that each mesh doubling raises the velocity by about 0.011 a.u. for a = 0.05 and 0.055 a.u. for a = 0.25, with no sign of settling. Lowering the smearing at a = 0.25 produces the same kind of unbounded rise. With the screened kernel at a = 0.25 and omega = 0.11, the velocity settles at 0.545 a.u., in agreement with the finite formula.

## Numerical check

```python
"""
Result under test: in a metal, a fraction a of exchange with the bare kernel
4 pi/q^2 gives a Fermi velocity that diverges as (a/pi) ln(1/delta), where delta
is the distance from the Fermi surface. A small a does not remove the divergence;
a finite mesh or smearing cuts it off; a screened kernel removes it.

Hartree atomic units. Model: paramagnetic electron gas.
  kf     Fermi wavevector            sigma  exchange energy of a state for a = 1
  slope  d sigma / dk                v      velocity, k + a * slope
  h      spacing of a cubic k mesh   T      Fermi-Dirac smearing energy
  omega  screening parameter of the kernel 4 pi/q^2 (1 - exp(-q^2/(4 omega^2)))
"""
import numpy as np
from scipy.integrate import quad
from scipy.special import erfc, exp1, expit

pi = np.pi
gamma = np.euler_gamma
rs = 4.0
kf = (9 * pi / 4) ** (1 / 3) / rs
fractions = (0.05, 0.25, 1.0)
a_main = 0.25
omega = 0.11


def sigma_closed(k, p):
    """Closed form of sigma at k for a filled sphere of radius p (k != p)."""
    log = np.log(np.abs((p + k) / (p - k)))
    return -(p / pi) * (1 + (p * p - k * k) / (2 * k * p) * log)


def slope_closed(p, offset):
    """Closed form of d sigma/dk at k = p + offset for a filled sphere p."""
    k = p + offset
    log = np.log(np.abs((2 * p + offset) / offset))
    return ((p * p + k * k) / (2 * k * k) * log - p / k) / pi


def sigma_direct(depth, axis, radius):
    """sigma from its defining integral over a filled spheroid.

    The state lies on the symmetry axis, a distance depth inside the surface
    (negative: outside). The integral over each disc is elementary; the sum
    over discs, at distance t below the pole, is done by quadrature.
    """
    def disc(t):
        rim2 = radius**2 * (2 * t / axis - (t / axis) ** 2)
        gap2 = (t - depth) ** 2
        return np.log((gap2 + rim2) / gap2)

    d = abs(depth)
    marks = [0.0, 2 * axis, d * d, d, 3 * d, 10 * d, 100 * d]
    marks = sorted({m for m in marks if 0 <= m <= 2 * axis})
    total = sum(quad(disc, lo, hi, epsabs=1e-13, epsrel=1e-11, limit=200)[0]
                for lo, hi in zip(marks[:-1], marks[1:]))
    return -total / (2 * pi)


# Closed forms against the defining integral
for depth in (0.3 * kf, 0.01 * kf, -0.2 * kf):
    exact = sigma_direct(depth, kf, kf)
    assert abs(exact - sigma_closed(kf - depth, kf)) < 1e-9
    step = 0.01 * abs(depth)
    numeric = (sigma_direct(depth - step, kf, kf)
               - sigma_direct(depth + step, kf, kf)) / (2 * step)
    assert abs(numeric - slope_closed(kf, -depth)) < 1e-4
widening = sigma_direct(0.0, kf, kf) - sigma_direct(kf, kf, kf)
assert abs(widening - kf / pi) < 1e-9


def secant(delta, axis, radius):
    """Centred difference of the directly integrated sigma across the surface."""
    return (sigma_direct(-delta, axis, radius)
            - sigma_direct(delta, axis, radius)) / (2 * delta)


# The coefficient 1/pi must not depend on the shape of the Fermi surface
shape_coefficients = {}
for ratio in (0.5, 1.0, 2.0):
    rise = (secant(1e-4 * kf, kf, ratio * kf)
            - secant(1e-3 * kf, kf, ratio * kf))
    shape_coefficients[ratio] = rise / np.log(10)
    assert abs(shape_coefficients[ratio] - 1 / pi) < 1e-3
assert abs(secant(1e-3 * kf, kf, kf) - np.log(2e3) / pi) < 1e-4
near = 1e-5 * kf
assert abs(slope_closed(kf, -near) - (np.log(2e5) - 1) / pi) < 1e-4

# Distance at which the exchange part equals the bare velocity
onset = {a: 2 * kf * np.exp(-1 - pi * kf / a) for a in fractions}
for a in (0.05, 0.25):
    assert abs(a * slope_closed(kf, -onset[a]) / kf - 1) < 0.01

# Density of states: count states per energy, using the direct integral
depth, step = 1e-3 * kf, 1e-4 * kf
k_low, k_high = kf - depth - step, kf - depth + step
energy_low = k_low**2 / 2 + a_main * sigma_direct(depth + step, kf, kf)
energy_high = k_high**2 / 2 + a_main * sigma_direct(depth - step, kf, kf)
counted = (k_high**3 - k_low**3) / (3 * pi**2) / (energy_high - energy_low)
k_mid = kf - depth
velocity_mid = k_mid + a_main * slope_closed(kf, -depth)
assert abs(counted / (k_mid**2 / (pi**2 * velocity_mid)) - 1) < 1e-3


def madelung_cubic():
    """Minus the potential at a unit charge due to its images, unit cube."""
    alpha = np.sqrt(pi)
    n = np.arange(-5, 6)
    r2 = (n[:, None, None]**2 + n[None, :, None]**2 + n[None, None, :]**2)
    r2 = r2[r2 > 0].astype(float)
    real = np.sum(erfc(alpha * np.sqrt(r2)) / np.sqrt(r2))
    g2 = 4 * pi**2 * r2
    reciprocal = 4 * pi * np.sum(np.exp(-g2 / (4 * alpha**2)) / g2)
    return -(real + reciprocal - pi / alpha**2 - 2 * alpha / np.sqrt(pi))


madelung = madelung_cubic()


def mesh_slope(m, screening=None):
    """Slope between mesh points m and m+1 on a cube axis, by explicit sums.

    The Fermi surface lies midway, kf = (m + 1/2) h. Exchange is summed over
    all occupied mesh points. The q = 0 term is the Ewald value for the bare
    kernel and the true finite limit for the screened kernel.
    """
    h = kf / (m + 0.5)
    n = np.arange(-m, m + 1)
    columns = np.bincount((n[:, None]**2 + n[None, :]**2).ravel())
    q2 = np.arange((2 * m + 3) ** 2, dtype=float)
    kernel = np.empty_like(q2)
    if screening is None:
        kernel[1:] = 1 / q2[1:]
        kernel[0] = pi * madelung
    else:
        c = h * h / (4 * screening**2)
        kernel[1:] = -np.expm1(-c * q2[1:]) / q2[1:]
        kernel[0] = c
    inside = outside = 0.0
    for x in range(-m, m + 1):
        size = m * m + m - x * x + 1
        d_in, d_out = (x - m) ** 2, (x - m - 1) ** 2
        inside += columns[:size] @ kernel[d_in:d_in + size]
        outside += columns[:size] @ kernel[d_out:d_out + size]
    return (inside - outside) / (2 * pi**2)


# Constant of the mesh law from a planar lattice sum and the Madelung constant
reach = 1000
n = np.arange(-reach, reach + 1)
plane = (n[:, None]**2 + n[None, :]**2).ravel()
plane = plane[(plane > 0) & (plane <= reach**2)]
planar_constant = np.sum(1.0 / plane) - 2 * pi * np.log(reach)
mesh_constant = planar_constant / (2 * pi) + madelung / 2 - 1


def ein(z):
    return gamma + np.log(z) + exp1(z)


z = (kf / omega) ** 2
screened_slope = (ein(z) - 2 + 2 * (1 - np.exp(-z)) / z) / (2 * pi)

mesh_sizes = (8, 16, 32, 64, 128, 256)
bare_mesh = {m: mesh_slope(m) for m in mesh_sizes}
screened_mesh = {m: mesh_slope(m, omega) for m in mesh_sizes}
for m in mesh_sizes:
    law = (np.log(2 * m + 1) + mesh_constant) / pi
    # the staircase shape of the occupied region leaves an error of order 1/m
    assert abs(bare_mesh[m] - law) < 0.1 / m + 5e-4
last_step_bare = bare_mesh[256] - bare_mesh[128]
last_step_screened = screened_mesh[256] - screened_mesh[128]
assert abs(last_step_bare - np.log(2) / pi) < 2e-3
assert abs(last_step_screened) < 1e-3
assert abs(screened_mesh[256] - screened_slope) < 2e-3


def sigma_screened(k):
    """Screened exchange energy by double Gauss quadrature of its definition."""
    x, weight = np.polynomial.legendre.leggauss(100)
    p = kf * (x + 1) / 2
    q = k + p[:, None] * x[None, :]
    inner = (-np.expm1(-q * q / (4 * omega**2)) / q) @ weight * p
    return -np.sum(weight * kf / 2 * p * inner) / (pi * k)


step = 1e-3 * kf
numeric = (sigma_screened(kf + step) - sigma_screened(kf - step)) / (2 * step)
assert abs(numeric - screened_slope) < 1e-4
small = 1e-3 * kf
weak = (ein(1e6) - 2 + 2e-6) / (2 * pi)
assert abs(weak - (np.log(kf / small) + gamma / 2 - 1) / pi) < 1e-5

# Smearing with a prescribed momentum width
width = 1e-3 * kf


def smeared(x):
    weight = 0.25 / np.cosh(x / 2) ** 2
    return weight * slope_closed(kf + width * x, -width * x)


averaged = quad(smeared, -40, 0, limit=200)[0] + quad(smeared, 0, 40, limit=200)[0]
formula = (np.log(4 * np.exp(gamma) * kf / (pi * width)) - 1) / pi
assert abs(averaged - formula) < 1e-4


def thermal_velocity(a, temperature):
    """Self-consistent velocity at kf; chemical potential pinned to energy(kf)."""
    span = min(30 * temperature / kf, 0.9 * kf)
    u = np.linspace(-1, 1, 1201)
    u[600] = 0.0
    x = span * np.sinh(4 * u) / np.sinh(4)
    k = kf + x
    x_mid = (x[1:] + x[:-1]) / 2
    p = kf + x_mid
    table = sigma_closed(k[:, None], p[None, :])
    energy = k * k / 2
    for _ in range(40):
        occupation = expit(-(energy - energy[600]) / temperature)
        drop = occupation[:-1] - occupation[1:]
        updated = k * k / 2 + a * (table @ drop)
        change = np.max(np.abs((updated - updated[600])
                               - (energy - energy[600])))
        energy = updated
        if change < 1e-6 * temperature:
            break
    assert change < 1e-5 * temperature
    return kf + a * np.sum(drop * slope_closed(p, -x_mid))


def thermal_estimate(a, temperature):
    v = kf
    for _ in range(100):
        argument = 4 * np.exp(gamma) * kf * v / (pi * temperature)
        v = kf + a / pi * (np.log(argument) - 1)
    return v


temperatures = (1e-2, 1e-3, 1e-4, 1e-5)
thermal = {t: thermal_velocity(a_main, t) for t in temperatures}
estimate = {t: thermal_estimate(a_main, t) for t in temperatures}
for t in temperatures:
    # the estimate takes a constant velocity across the thermal window
    assert abs(thermal[t] - estimate[t]) < 5e-3

print(f"r_s = {rs:.1f} bohr; k_F = bare Fermi velocity = {kf:.4f} a.u.")
print(f"free occupied bandwidth = {kf**2 / 2:.4f} hartree")
print(f"bandwidth added by exchange at a=1: {widening:.4f} hartree")
print(f"1/pi = {1 / pi:.5f}")
for ratio, value in shape_coefficients.items():
    print(f"log coefficient, spheroid radius/axis {ratio:.1f}: {value:.5f}")
print("velocity (a.u.) at distance delta inside the Fermi surface")
print("delta/k_F   a=0.05   a=0.25   a=1.00   DOS/free DOS (a=0.25)")
for d in (1e-1, 1e-2, 1e-3, 1e-4, 1e-6, 1e-8):
    k = kf * (1 - d)
    v = [k + a * slope_closed(kf, -d * kf) for a in fractions]
    print(f"{d:8.0e}  {v[0]:7.4f}  {v[1]:7.4f}  {v[2]:7.4f}  {k / v[1]:7.4f}")
for a in fractions:
    print(f"onset delta*/k_F (asymptotic formula), a={a:.2f}: {onset[a] / kf:.2e}")
print(f"cubic Madelung constant = {madelung:.5f}")
print(f"planar lattice-sum constant = {planar_constant:.4f}")
print(f"mesh constant C = {mesh_constant:.4f}")
print("mesh velocity (a.u.); m = mesh points from centre to surface")
print("   m    h (1/bohr)  a=0.05   a=0.25   screened a=0.25")
for m in mesh_sizes:
    bare, screened = bare_mesh[m], screened_mesh[m]
    print(f"{m:4d}  {kf / (m + 0.5):9.5f}  {kf + 0.05 * bare:7.4f}"
          f"  {kf + a_main * bare:7.4f}  {kf + a_main * screened:7.4f}")
for a in (0.05, 0.25):
    print(f"predicted rise per mesh doubling, a={a:.2f}:"
          f" {a * np.log(2) / pi:.4f} a.u.")
print(f"last rise found, bare a=0.25: {a_main * last_step_bare:.4f} a.u.")
print(f"last rise found, screened a=0.25:"
      f" {a_main * last_step_screened:.1e} a.u.")
print(f"screening parameter omega = {omega:.2f} 1/bohr")
print(f"screened Fermi velocity, a=0.25, dense-mesh limit:"
      f" {kf + a_main * screened_slope:.4f} a.u.")
print("smearing, a=0.25: T (hartree), self-consistent v, estimate (a.u.)")
for t in temperatures:
    print(f"{t:8.0e}  {thermal[t]:7.4f}  {estimate[t]:7.4f}")
print("every check passed")
```

Printed output:

```
r_s = 4.0 bohr; k_F = bare Fermi velocity = 0.4798 a.u.
free occupied bandwidth = 0.1151 hartree
bandwidth added by exchange at a=1: 0.1527 hartree
1/pi = 0.31831
log coefficient, spheroid radius/axis 0.5: 0.31830
log coefficient, spheroid radius/axis 1.0: 0.31831
log coefficient, spheroid radius/axis 2.0: 0.31831
velocity (a.u.) at distance delta inside the Fermi surface
delta/k_F   a=0.05   a=0.25   a=1.00   DOS/free DOS (a=0.25)
   1e-01   0.4665   0.6052   1.1253   0.7135
   1e-02   0.5440   0.8201   1.8555   0.5792
   1e-03   0.5845   1.0051   2.5824   0.4769
   1e-04   0.6215   1.1883   3.3141   0.4037
   1e-06   0.6948   1.5548   4.7797   0.3086
   1e-08   0.7681   1.9212   6.2456   0.2497
onset delta*/k_F (asymptotic formula), a=0.05: 5.95e-14
onset delta*/k_F (asymptotic formula), a=0.25: 1.77e-03
onset delta*/k_F (asymptotic formula), a=1.00: 1.63e-01
cubic Madelung constant = 2.83730
planar lattice-sum constant = 2.5849
mesh constant C = 0.8301
mesh velocity (a.u.); m = mesh points from centre to surface
   m    h (1/bohr)  a=0.05   a=0.25   screened a=0.25
   8    0.05645   0.5380   0.7709   0.5441
  16    0.02908   0.5487   0.8241   0.5446
  32    0.01476   0.5594   0.8780   0.5445
  64    0.00744   0.5703   0.9325   0.5446
 128    0.00373   0.5813   0.9874   0.5446
 256    0.00187   0.5923   1.0424   0.5446
predicted rise per mesh doubling, a=0.05: 0.0110 a.u.
predicted rise per mesh doubling, a=0.25: 0.0552 a.u.
last rise found, bare a=0.25: 0.0550 a.u.
last rise found, screened a=0.25: 2.0e-06 a.u.
screening parameter omega = 0.11 1/bohr
screened Fermi velocity, a=0.25, dense-mesh limit: 0.5446 a.u.
smearing, a=0.25: T (hartree), self-consistent v, estimate (a.u.)
   1e-02   0.7492   0.7506
   1e-03   0.9514   0.9528
   1e-04   1.1498   1.1511
   1e-05   1.3457   1.3468
every check passed
```
